**Mixing conductance and the position of the reference plane**

The program tests that moving the reference plane a distance d into a clean, unsplit normal metal changes each reflection matrix r_s to P r_s P, with P = diag(exp(i k_n d)), but leaves G = Tr[1 − r_↑ r_↓†] unchanged. Here r_s is the flux-normalized reflection matrix for spin s, k_n is the wave number of open channel n, and G is in units of e²/h. The Schrödinger equation of a strip with a spin-dependent interface defect is solved on a grid with the slice explicitly included, and the program asserts both statements at three energies and two distances. It also asserts that G equals the transverse spin current through every bond of the slice, and that the grid result approaches continuum wave matching as the square of the step. Further assertions cover a smooth channel-mixing slice, which leaves G unchanged to within its tiny reflection, and three cases in which G does change: a nonmagnetic barrier, a spin-split metal, and a plane moved for one spin only. For six open channels the output shows G = 5.454 − 0.375i both at the interface and 1 nm away, with nearly half of the subtracted sum coming from interchannel scattering.

## Numerical check

```python
# Result under test: moving the scattering reference plane a distance d into a
# clean, unsplit normal metal N changes each reflection matrix r_s to P r_s P,
# P = diag(exp(i k_n d)), but leaves G = Tr[1 - r_up r_down^dagger] unchanged.
# r_s: flux-normalized reflection matrix of spin s between open channels of N;
# k_n: wave number of channel n; G: mixing conductance in units of e^2/h.
# Model: hard-wall strip, N for x<0, ferromagnet F for x>0 with a spin-dependent
# potential step and a localized defect at x=0. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
FERMI, WIDTH, SPACING, DISTANCE = 7.0, 1.5, 0.02, 1.0
STEP = {"up": 0.5, "down": 2.5, "none": 0.0}
DEFECT = {"up": 0.4, "down": 1.0, "none": 0.0}            # eV nm
DEFECT_Y, DEFECT_SIGMA = 0.45, 0.15
MODES = 16
N_SLICE = round(DISTANCE / SPACING)

index = np.arange(1, MODES + 1)
eps = H2M * (index * np.pi / WIDTH)**2
y = (np.arange(3000) + 0.5) * WIDTH / 3000
phi = np.sqrt(2 / WIDTH) * np.sin(np.outer(index, y) * np.pi / WIDTH)
dy = WIDTH / 3000
profile = np.exp(-(y - DEFECT_Y)**2 / (2 * DEFECT_SIGMA**2))
defect_matrix = (phi * profile) @ phi.T * dy
tilt_matrix = (phi * (y / WIDTH - 0.5)) @ phi.T * dy


def outgoing_factor(kinetic, hop):
    """Factor per grid step of a wave that leaves or decays."""
    c = 1 - kinetic / (2 * hop)
    root = np.sqrt(np.abs(1 - c**2))
    return np.where(np.abs(c) < 1, c + 1j * root, c - root)


def grid_solution(spin, n_slice, energy=FERMI, shift=0.0, extra=None,
                  spacing=SPACING):
    """Solve the grid Schroedinger equation, plane n_slice steps before F.

    shift: uniform potential in N; extra: added matrices on the slice sites.
    Returns r, wave functions on the slice, step factors, raw amplitudes.
    """
    hop = H2M / spacing**2
    lam = outgoing_factor(energy - eps - shift, hop)
    mu = outgoing_factor(energy - eps - STEP[spin], hop)
    is_open = energy - eps - shift > 0
    base = np.diag(2 * hop + eps - energy).astype(complex)
    unit = np.eye(MODES)

    def site(j):
        if j == n_slice:
            return (base + 0.5 * (shift + STEP[spin]) * unit
                    + DEFECT[spin] * defect_matrix / spacing)
        block = base + shift * unit
        return block if extra is None else block + extra[j]

    ratio = np.diag(mu)
    ratios = []
    for j in range(n_slice, 0, -1):
        ratio = hop * np.linalg.inv(site(j) - hop * ratio)
        ratios.append(ratio)
    source = hop * np.diag(1 / lam - lam)[:, is_open]
    psi = np.linalg.solve(site(0) - hop * np.diag(lam) - hop * ratio, source)
    amplitude = psi - unit[:, is_open]
    speed = lam[is_open].imag
    r = amplitude[is_open] * np.sqrt(speed[:, None] / speed[None, :])
    waves = [psi / np.sqrt(speed)]
    for step_ratio in reversed(ratios):
        waves.append(step_ratio @ waves[-1])
    return r, waves, lam[is_open], amplitude[~is_open]


def mixing(r_up, r_down):
    return np.trace(np.eye(len(r_up)) - r_up @ r_down.conj().T)


def bond_spin_currents(waves_up, waves_down):
    """Transverse spin current through each bond, summed over channels."""
    return np.array([
        np.sum(waves_down[j].conj() * waves_up[j + 1]
               - waves_down[j + 1].conj() * waves_up[j]) / 2j
        for j in range(len(waves_up) - 1)])


def matched_reflection(spin, energy=FERMI, keep=MODES):
    """Continuum wave matching at the interface."""
    e = eps[:keep]
    k = np.sqrt((energy - e) / H2M + 0j)
    q = np.sqrt((energy - e - STEP[spin]) / H2M + 0j)
    g = DEFECT[spin] * defect_matrix[:keep, :keep] / H2M
    c = 2 * np.linalg.solve(np.diag(k + q) + 1j * g, np.diag(k)) - np.eye(keep)
    n = int(np.sum(energy > e))
    root = np.sqrt(k[:n].real)
    return c[:n, :n] * root[:, None] / root[None, :]


def matched_mixing(energy=FERMI, keep=MODES):
    return mixing(matched_reflection("up", energy, keep),
                  matched_reflection("down", energy, keep))


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# The plane shift, with the slice solved explicitly, at several energies
largest_r_error = largest_g_error = 0.0
for energy in (FERMI, 5.0, 3.0):
    for n_slice in (5, N_SLICE):
        pair0, pair1 = [], []
        for spin in ("up", "down"):
            r0, _, lam, _ = grid_solution(spin, 0, energy)
            r1 = grid_solution(spin, n_slice, energy)[0]
            p = lam**n_slice
            error = np.max(np.abs(r1 - p[:, None] * r0 * p[None, :]))
            largest_r_error = max(largest_r_error, error)
            pair0.append(r0)
            pair1.append(r1)
        change = abs(mixing(*pair1) - mixing(*pair0))
        largest_g_error = max(largest_g_error, change)
assert largest_r_error < 1e-8 and largest_g_error < 1e-8

up0, _, lam, near0 = grid_solution("up", 0)
down0 = grid_solution("down", 0)[0]
up1, waves_up, _, near1 = grid_solution("up", N_SLICE)
down1, waves_down, _, _ = grid_solution("down", N_SLICE)
channels = len(lam)
k_open = np.angle(lam) / SPACING
g0, g1 = mixing(up0, down0), mixing(up1, down1)
terms0, terms1 = up0 * down0.conj(), up1 * down1.conj()
assert np.max(np.abs(terms1 - terms0)) < 1e-8
assert np.allclose(up0, up0.T, atol=1e-8)
assert np.max(np.abs(near1)) < 0.1 * np.max(np.abs(near0))

# G is the transverse spin current through every bond of the slice
currents = bond_spin_currents(waves_up, waves_down)
current_error = np.max(np.abs(currents - g0))
assert current_error < 1e-8

# Wave matching against the grid: error must fall as spacing squared
g_matched = matched_mixing()
g_fine = mixing(grid_solution("up", 0, spacing=SPACING / 2)[0],
                grid_solution("down", 0, spacing=SPACING / 2)[0])
error_ratio = abs(g0 - g_matched) / abs(g_fine - g_matched)
assert 3 < error_ratio < 5
mode_error = abs(matched_mixing(keep=12) - g_matched)
assert mode_error < 0.02

# Moving the plane for one spin only is not allowed
g_one_spin = mixing(up1, down0)
assert abs(g_one_spin - g0) > 0.02

# Smooth slice: mixes channels, hardly reflects
smooth_length, smooth_sigma, smooth_height = 10.0, 0.8, 1.0
n_smooth = round(smooth_length / SPACING)
x = np.arange(n_smooth) * SPACING - smooth_length / 2
smooth = [smooth_height * np.exp(-s**2 / (2 * smooth_sigma**2)) * tilt_matrix
          for s in x]
back, waves_free, _, _ = grid_solution("none", n_smooth, extra=smooth)
passed = waves_free[-1][:channels] * np.sqrt(lam.imag)[:, None]
weight = np.abs(passed)**2
mixed_share = (weight.sum() - np.trace(weight)) / channels
up_s = grid_solution("up", n_smooth, extra=smooth)[0]
down_s = grid_solution("down", n_smooth, extra=smooth)[0]
smooth_change = abs(mixing(up_s, down_s) - g0)
smooth_term_change = np.max(np.abs(up_s * down_s.conj() - terms0))
back_norm = np.linalg.norm(back)
assert back_norm < 1e-3 and mixed_share > 0.02
assert smooth_change < 12 * back_norm + 1e-6
assert smooth_term_change > 0.01

# Nonmagnetic barrier halfway in the slice: current conserved, G changed
barrier_strength = 0.3
barrier = [np.zeros((MODES, MODES)) for _ in range(N_SLICE)]
barrier[N_SLICE // 2] = barrier_strength / SPACING * np.eye(MODES)
up_b, wu_b, _, _ = grid_solution("up", N_SLICE, extra=barrier)
down_b, wd_b, _, _ = grid_solution("down", N_SLICE, extra=barrier)
g_barrier = mixing(up_b, down_b)
assert np.max(np.abs(bond_spin_currents(wu_b, wd_b) - g_barrier)) < 1e-8
assert abs(g_barrier - g0) > 0.02

# Spin-split normal metal: the phases no longer cancel
splitting = 0.1
zu0, _, lam_u, _ = grid_solution("up", 0, shift=-splitting / 2)
zd0, _, lam_d, _ = grid_solution("down", 0, shift=splitting / 2)
zu1 = grid_solution("up", N_SLICE, shift=-splitting / 2)[0]
zd1 = grid_solution("down", N_SLICE, shift=splitting / 2)[0]
relative = N_SLICE * (np.angle(lam_u) - np.angle(lam_d))
phase = np.exp(1j * (relative[:, None] + relative[None, :]))
g_split0, g_split1 = mixing(zu0, zd0), mixing(zu1, zd1)
assert abs(g_split1 - (channels - np.sum(zu0 * zd0.conj() * phase))) < 1e-8
assert abs(g_split1 - g_split0) > 0.01
hbar_v = 2 * H2M / SPACING * lam.imag                     # eV nm
phase_per_ev = 2 * DISTANCE / hbar_v[-1]
assert abs(2 * relative[-1] / (phase_per_ev * splitting) - 1) < 0.02

# Per interface area: strip continued uniformly along z, sum over k_z
k_fermi = np.sqrt(FERMI / H2M)


def per_area(points):
    kz = (np.arange(points) + 0.5) * k_fermi / points
    energies = FERMI - H2M * kz**2
    factor = 2 * k_fermi / points / (2 * np.pi) / WIDTH
    total = factor * sum(matched_mixing(e) for e in energies)
    count = factor * sum(np.sum(e > eps) for e in energies)
    return total, count


area_coarse, _ = per_area(300)
g_area, channel_area = per_area(600)
assert abs(area_coarse - g_area) < 5e-3 * abs(g_area)

# Sizes of neglected effects
frequency, field, temperature = 10e9, 1.0, 300.0
free_path, spin_length = 40.0, 300.0                      # rough, copper
photon = const.h * frequency / const.e
zeeman = 2 * const.value("Bohr magneton") * field / const.e
thermal = const.k * temperature / const.e
thermal_change = max(abs(matched_mixing(FERMI + s * thermal) - g_matched)
                     for s in (-1, 1))
path_fast = 2 * DISTANCE * k_fermi / k_open[0]
path_slow = 2 * DISTANCE * k_fermi / k_open[-1]
quantum = const.e**2 / const.h

show("Fermi energy", FERMI, "eV", ".1f")
show("strip width", WIDTH, "nm", ".1f")
print("steps up, down:", STEP["up"], STEP["down"], "eV")
print("defect up, down:", DEFECT["up"], DEFECT["down"], "eV nm")
print("defect centre, sigma:", DEFECT_Y, DEFECT_SIGMA, "nm")
print("grid step, plane shift:", SPACING, DISTANCE, "nm")
print("open channels, modes kept:", channels, MODES)
print("k_n (1/nm):", " ".join(f"{k:.3f}" for k in k_open))
a, b = 1, 2
print("element n=2, m=3:")
show(" phase gain (k2+k3)d", (k_open[a] + k_open[b]) * DISTANCE, "rad")
for name, before, after in (("up", up0, up1), ("down", down0, down1)):
    show(f" |r_{name}|", abs(before[a, b]))
    show(f" phase r_{name} at interface", np.angle(before[a, b]), "rad")
    show(f" phase r_{name} at 1 nm", np.angle(after[a, b]), "rad")
show(" up-down phase at interface", np.angle(terms0[a, b]), "rad")
show(" up-down phase at 1 nm", np.angle(terms1[a, b]), "rad")
off = terms0.sum() - np.trace(terms0)
show("sum r_up r_down*, n=m", np.trace(terms0))
show("sum r_up r_down*, n not m", off)
show("G at interface", g0, "e^2/h", ".6f")
show("G at 1 nm", g1, "e^2/h", ".6f")
show("Re G at interface", g0.real * quantum * 1e6, "uS", ".2f")
show("largest error of P r P", largest_r_error, "", ".1e")
show("largest change of G", largest_g_error, "e^2/h", ".1e")
show("largest bond current minus G", current_error, "e^2/h", ".1e")
show("G by wave matching", g_matched, "e^2/h")
show("grid error ratio, step halved", error_ratio, "", ".2f")
show("G change, 12 modes for 16", mode_error, "e^2/h", ".1e")
show("G, only up plane moved", g_one_spin, "e^2/h")
print("smooth slice length, sigma:", smooth_length, smooth_sigma, "nm")
show("smooth slice height", smooth_height, "eV", ".1f")
show(" share sent to other channels", mixed_share)
show(" norm of its reflection", back_norm, "", ".1e")
show(" largest change of one term", smooth_term_change)
show(" change of G", smooth_change, "e^2/h", ".1e")
show(f"G with {barrier_strength} eV nm barrier", g_barrier, "e^2/h")
show(f"G, N split {splitting} eV, interface", g_split0, "e^2/h")
show(f"G, N split {splitting} eV, 1 nm", g_split1, "e^2/h")
print("largest evanescent amplitude, up, 0 and 1 nm:",
      f"{np.max(np.abs(near0)):.4f} {np.max(np.abs(near1)):.5f}")
show("G per area", g_area, "nm^-2", ".3f")
show("Re G per area", g_area.real * quantum * 1e18, "S/m^2", ".3e")
show("channels per area, strip", channel_area, "nm^-2", ".3f")
show("channels per area, bulk", k_fermi**2 / (4 * np.pi), "nm^-2", ".3f")
show("slow-channel phase, 10 GHz", phase_per_ev * photon, "rad", ".1e")
show("slow-channel phase, 1 T", phase_per_ev * zeeman, "rad", ".1e")
show("G change for kT at 300 K", thermal_change, "e^2/h")
print("round trip / 40 nm free path, fast, slow:",
      f"{path_fast / free_path:.3f} {path_slow / free_path:.3f}")
show("shift / 300 nm spin length", DISTANCE / spin_length, "", ".4f")
print("no test failed")
```

Printed output:

```
Fermi energy: 7.0 eV
strip width: 1.5 nm
steps up, down: 0.5 2.5 eV
defect up, down: 0.4 1.0 eV nm
defect centre, sigma: 0.45 0.15 nm
grid step, plane shift: 0.02 1.0 nm
open channels, modes kept: 6 16
k_n (1/nm): 13.432 12.927 12.039 10.676 8.617 5.083
element n=2, m=3:
 phase gain (k2+k3)d: 24.9666 rad
 |r_up|: 0.0563
 phase r_up at interface: -1.9299 rad
 phase r_up at 1 nm: -2.0960 rad
 |r_down|: 0.1269
 phase r_down at interface: -2.1459 rad
 phase r_down at 1 nm: -2.3120 rad
 up-down phase at interface: 0.2160 rad
 up-down phase at 1 nm: 0.2160 rad
sum r_up r_down*, n=m: 0.3085+0.1815j
sum r_up r_down*, n not m: 0.2376+0.1931j
G at interface: 5.453850-0.374534j e^2/h
G at 1 nm: 5.453850-0.374534j e^2/h
Re G at interface: 211.28 uS
largest error of P r P: 1.4e-13
largest change of G: 1.1e-14 e^2/h
largest bond current minus G: 2.3e-14 e^2/h
G by wave matching: 5.4561-0.3731j e^2/h
grid error ratio, step halved: 4.03
G change, 12 modes for 16: 2.5e-05 e^2/h
G, only up plane moved: 6.0022+0.1884j e^2/h
smooth slice length, sigma: 10.0 0.8 nm
smooth slice height: 1.0 eV
 share sent to other channels: 0.0948
 norm of its reflection: 8.8e-09
 largest change of one term: 0.0302
 change of G: 8.8e-09 e^2/h
G with 0.3 eV nm barrier: 4.7632-0.5686j e^2/h
G, N split 0.1 eV, interface: 5.4676-0.3923j e^2/h
G, N split 0.1 eV, 1 nm: 5.6635-0.5229j e^2/h
largest evanescent amplitude, up, 0 and 1 nm: 0.1079 0.00041
G per area: 11.173-1.584j nm^-2
Re G per area: 4.329e+14 S/m^2
channels per area, strip: 13.298 nm^-2
channels per area, bulk: 14.621 nm^-2
slow-channel phase, 10 GHz: 2.1e-04 rad
slow-channel phase, 1 T: 6.0e-04 rad
G change for kT at 300 K: 0.0092 e^2/h
round trip / 40 nm free path, fast, slow: 0.050 0.133
shift / 300 nm spin length: 0.0033
no test failed
```
